# Two-magnon bound state of the spin-½ XXZ ferromagnetic chain

## Model, conventions and result

Consider an infinite chain of spins $S=\tfrac12$ with spacing $a$. Neighbouring spins are coupled by

$$H=-J\sum_j\left(S^x_jS^x_{j+1}+S^y_jS^y_{j+1}+\Delta\,S^z_jS^z_{j+1}\right),\qquad J>0,\ \Delta>0 .$$

The spin operators are dimensionless. A magnetic field $B$ along $z$ adds $-g\mu_BB\sum_jS^z_j$. The reference state has all spins up, and a magnon is one spin turned down. Energies are counted from the reference state.

Both $H$ and the field term conserve $\sum_jS^z_j$, so the number of magnons is fixed. The field adds $g\mu_BB$ per magnon, which shifts every two-magnon energy by $2g\mu_BB$ and leaves the wavefunctions unchanged. The derivations below therefore leave the field out, and it is restored in the numerical example.

Let $K$ be the total wavenumber of two magnons, taken from $-\pi/a$ to $\pi/a$, and define

$$c=\cos\frac{Ka}{2}\ge 0 .$$

The result has three parts:

- Two unbound magnons have energies that start at the edge $E_{\rm edge}=2J(\Delta-c)$.
- If $\Delta>c$, there is one bound state, with energy
$$E_b(K)=J\left(\Delta-\frac{c^2}{\Delta}\right).$$
- Its amplitude at separation $r\ge1$ (in lattice spacings) is proportional to $(c/\Delta)^{r-1}$, where a zeroth power is read as 1, also at $c=0$.

Subtracting the two energies gives the binding energy

$$E_{\rm edge}-E_b=\frac{J(\Delta-c)^2}{\Delta},$$

which is positive for $\Delta>c$.

### What one bond does

Both derivations start from a single bond. Subtract its energy in the reference state, $-J\Delta/4$. The remaining bond operator gives zero on $\uparrow\uparrow$ and on $\downarrow\downarrow$, and on an antiparallel pair it gives

$$\uparrow\downarrow\ \longrightarrow\ \frac{J\Delta}{2}\uparrow\downarrow-\frac J2\downarrow\uparrow .$$

An antiparallel bond thus costs $J\Delta/2$, and a magnon hops to a neighbouring site with amplitude $-J/2$. A single magnon has two antiparallel bonds, so its energy is

$$\varepsilon(k)=J(\Delta-\cos ka).$$

Two distant magnons with wavenumbers $K/2+q/a$ and $K/2-q/a$ have the summed energy $2J(\Delta-c\cos q)$. Its minimum over $q$ is the edge stated above.

## Derivation 1: a tight-binding chain in the separation

**Step 1. Choose the amplitudes.** Let the down spins sit at sites $j<l$, with $r=l-j\ge1$. Translation symmetry allows the form

$$\psi(j,l)=e^{iKa(j+l)/2}\,\psi_r .$$

**Step 2. Write the equation for $r\ge2$.** Four bonds are antiparallel, which costs $2J\Delta$. Either magnon can hop left or right. The two hops that connect $r$ to $r+1$ carry the phases $e^{\pm iKa/2}$, whose sum is $2c$, and the same holds for $r-1$. Hence

$$E\psi_r=2J\Delta\,\psi_r-Jc\,(\psi_{r+1}+\psi_{r-1}),\qquad r\ge2 .$$

**Step 3. Write the equation for $r=1$.** The bond between the two down spins is parallel and costs nothing. Two antiparallel bonds remain, which cost $J\Delta$. Neither magnon can hop onto the other, so

$$E\psi_1=J\Delta\,\psi_1-Jc\,\psi_2 .$$

These are the equations of a semi-infinite tight-binding chain. Its site energy is $2J\Delta$, its hopping amplitude is $-Jc$, and its end site is lowered by $J\Delta$. The bound magnon pair corresponds to a state localised at that end.

**Step 4. Solve away from the end.** Take $c>0$ first. The trial form $\psi_r=z^r$ satisfies the equation of step 2 if

$$E=2J\Delta-Jc\left(z+\frac1z\right).$$

For a given $E$ outside the continuum the two roots are real and reciprocal to each other. A normalisable state keeps the root with $|z|<1$.

**Step 5. Satisfy the end equation.** Put $\psi_r=z^r$ into the equation of step 3 and divide by $z$:

$$E=J\Delta-Jcz .$$

Equating this with the energy of step 4 gives

$$J\Delta=\frac{Jc}{z}\quad\Longrightarrow\quad z=\frac c\Delta .$$

The condition $|z|<1$ becomes $\Delta>c$. Inserting $z$ into the end equation gives

$$E_b=J\Delta-\frac{Jc^2}{\Delta}.$$

**Step 6. Treat $c=0$.** At $Ka=\pm\pi$ the hopping in $r$ vanishes. The state with $\psi_1\neq0$ and every other amplitude zero then has $E=J\Delta$, as the formula gives. This completes the first derivation.

## Derivation 2: fermions and an integral equation

**Step 1. Turn spins into fermions.** Let $n_j=\tfrac12-S^z_j$ count the down spin at site $j$. The Jordan–Wigner operators

$$c_j=\prod_{l<j}(1-2n_l)\,S_j^+$$

obey fermion anticommutation rules. For neighbouring sites the string factors cancel, so $S^-_{j+1}S^+_j=c^\dagger_{j+1}c_j$. With $S^z_j=\tfrac12-n_j$ the Hamiltonian, counted from the reference state, becomes

$$H=J\Delta\sum_jn_j-\frac J2\sum_j\left(c^\dagger_{j+1}c_j+c^\dagger_jc_{j+1}\right)-J\Delta\sum_jn_jn_{j+1}.$$

The first two sums describe free fermions with energy $\varepsilon(k)$. The last is an attraction of strength $J\Delta$ between neighbours.

**Step 2. Write the two-fermion equation in momentum space.** The wavefunction is $e^{iKa(x_1+x_2)/2}f(x_1-x_2)$, with integer positions $x_1,x_2$ and $f(-r)=-f(r)$. Define $\tilde f(q)=\sum_rf(r)e^{-iqr}$. The attraction acts at $r=\pm1$, where the amplitudes are $\pm f(1)$. Its transform is

$$-J\Delta f(1)\left(e^{-iq}-e^{iq}\right)=2iJ\Delta f(1)\sin q .$$

The Schrödinger equation is therefore

$$\left[E-2J\Delta+2Jc\cos q\right]\tilde f(q)=2iJ\Delta f(1)\sin q .$$

**Step 3. Divide and transform back.** Set $\omega=2J\Delta-E$. Below the continuum $\omega>2Jc$, so the bracket has no zero and can be divided out. The inverse transform gives

$$f(r)=f(1)\,\frac{J\Delta}{\pi}\int_{-\pi}^{\pi}\frac{\sin q\,\sin rq}{\omega-2Jc\cos q}\,dq .$$

If $f(1)$ were zero, $f$ would vanish everywhere. Setting $r=1$ and dividing by $f(1)$ gives the condition for a bound state:

$$1=\frac{J\Delta}{\pi}\int_{-\pi}^{\pi}\frac{\sin^2q}{\omega-2Jc\cos q}\,dq .$$

**Step 4. Evaluate the integral.** For $c>0$ choose $z$ between 0 and 1 such that $\omega=Jc(z+1/z)$. The geometric series

$$\frac{1-z^2}{1-2z\cos q+z^2}=1+2\sum_{n=1}^{\infty}z^n\cos nq$$

yields, for $n\ge0$,

$$\int_{-\pi}^{\pi}\frac{\cos nq\,dq}{\omega-2Jc\cos q}=\frac{2\pi z^n}{Jc\,(1/z-z)} .$$

Now use $\sin q\sin rq=\tfrac12[\cos(r-1)q-\cos(r+1)q]$. For $r\ge1$ the difference $z^{r-1}-z^{r+1}=z^r(1/z-z)$ cancels the denominator, and

$$\int_{-\pi}^{\pi}\frac{\sin q\,\sin rq}{\omega-2Jc\cos q}\,dq=\frac{\pi z^r}{Jc}.$$

**Step 5. Read off the result.** The bound-state condition is $1=\Delta z/c$, so $z=c/\Delta$. It lies below 1 if $\Delta>c$. The energy follows as

$$E_b=2J\Delta-Jc\left(\frac c\Delta+\frac\Delta c\right)=J\left(\Delta-\frac{c^2}{\Delta}\right).$$

The formula for $f(r)$ gives $f(r)=f(1)\,(c/\Delta)^{r-1}$ for $r\ge1$. For $c=0$ the integral equals $\pi/\omega$, so $\omega=J\Delta$ and $E_b=J\Delta$. Above the continuum $\omega<-2Jc$, the integral is negative, and the condition has no solution. This completes the second derivation.

## Using the result

**Size of the pair.** Normalising the amplitudes gives the probability of separation $r$,

$$P_r=(1-z^2)\,z^{2(r-1)},\qquad \langle r\rangle=\frac1{1-z^2},\qquad z=\frac c\Delta .$$

**Range of wavenumbers.** For $\Delta>1$ the pair is bound at every $K$. For $\Delta=1$ the point $K=0$ drops out. For $\Delta<1$ binding requires $|K|a>2\arccos\Delta$. With an assumed $\Delta=0.8$ this threshold is $|K|a=1.29$ rad.

**Effective mass.** Since $c^2=(1+\cos Ka)/2$, the bound state forms a cosine band:

$$E_b=J\left(\Delta-\frac1{2\Delta}\right)-\frac{J}{2\Delta}\cos Ka .$$

For $\Delta>1$ its curvature at $K=0$ gives the mass $2\Delta\hbar^2/(Ja^2)$. One magnon has the mass $\hbar^2/(Ja^2)$, so the pair is heavier by the factor $2\Delta$.

**Numbers.** Take a model chain with assumed values $J=1$ meV and $\Delta=1.1$. At zero field the formulas give:

| $Ka$ | edge (meV) | $E_b$ (meV) | binding (meV) | $c/\Delta$ | $P_1$ |
|---|---|---|---|---|---|
| 0 | 0.200 | 0.191 | 0.00909 | 0.909 | 0.174 |
| $\pi/2$ | 0.786 | 0.645 | 0.140 | 0.643 | 0.587 |
| $\pi$ | 2.20 | 1.10 | 1.10 | 0 | 1 |

The binding grows as $K$ moves towards the zone boundary, because $c$ falls and $(\Delta-c)^2$ rises. The pair also becomes more compact.

**Design question.** At which $K$ is the mean separation two lattice spacings? Setting $\langle r\rangle=2$ gives $z^2=\tfrac12$, hence $c=\Delta/\sqrt2$. For the model chain this is $Ka=1.36$ rad.

## Adding a second-neighbour coupling

Let a field-polarised chain also contain the antiferromagnetic term

$$H_2=J_2\sum_j\mathbf S_j\cdot\mathbf S_{j+2},\qquad J_2>0 .$$

An antiparallel second-neighbour bond changes the energy by $-J_2/2$, and a magnon hops across two sites with amplitude $+J_2/2$. The one-magnon energy becomes

$$\varepsilon(k)=J(\Delta-\cos ka)-J_2(1-\cos2ka).$$

At $Ka=\pi$ a closed result follows, because $c=0$ removes the first-neighbour hopping in $r$. Odd and even separations then decouple.

**By the first method.** A two-site hop moves the centre of the pair by one spacing, so its phases sum to $2\cos Ka=-2$. For $r=1$ one magnon can also hop over the other, which returns an adjacent pair and contributes $-J_2$. The equations for odd $r$ are

$$E\psi_1=(J\Delta-3J_2)\psi_1-J_2\psi_3,$$

$$E\psi_r=(2J\Delta-2J_2)\psi_r-J_2(\psi_{r+2}+\psi_{r-2}),\qquad r=3,5,\dots$$

Insert $\psi_r=w^{(r-1)/2}$ and equate the two energies. The result is

$$w=\frac{J_2}{J\Delta+J_2},\qquad E_b=J\Delta-3J_2-\frac{J_2^2}{J\Delta+J_2}.$$

Since $0<w<1$, this state is bound. For even $r$ the shared second-neighbour bond raises the energy at $r=2$ by $J_2$. The same matching gives $w=-1$, which does not decay, so there is no bound state in that set.

**By the second method.** The string factor now survives:

$$S^-_{j+2}S^+_j=c^\dagger_{j+2}(1-2n_{j+1})c_j .$$

For an adjacent pair at $Ka=\pi$ the extra term deepens the attraction from $J\Delta$ to $J\Delta+2J_2$. The free pair energy is $2J\Delta-2J_2-2J_2\cos2q$. With $\omega'=2J\Delta-2J_2-E$ the condition for odd separations reads

$$1=\frac{J\Delta+2J_2}{\pi}\int_{-\pi}^{\pi}\frac{\sin^2q}{\omega'-2J_2\cos2q}\,dq .$$

Put $\omega'=J_2(w+1/w)$. The integral equals $\pi w/[J_2(1+w)]$, and solving for $w$ reproduces the value above.

**Binding energy.** The continuum at $Ka=\pi$ starts at $2J\Delta-4J_2$. The bound state lies below it by

$$\frac{(J\Delta)^2}{J\Delta+J_2}.$$

This reduces to $J\Delta$ as $J_2\to0$, in agreement with the earlier formula at $c=0$.

**Numbers in a field.** Keep the model chain and add the assumed values $J_2=0.5$ meV and $g=2$. At zero field the pair energy at $Ka=\pi$ is −0.556 meV. For $J_2>J/4$ the lowest one-magnon energy lies at $\cos ka=J/(4J_2)$ and equals

$$\varepsilon_{\min}=J\Delta-2J_2-\frac{J^2}{8J_2},$$

which is −0.150 meV here. In a field of 5 T the pair energy becomes 0.601 meV and the lowest one-magnon energy 0.429 meV. Both are positive.

Lowering the field brings the pair energy to zero at 2.40 T, whereas the lowest one-magnon energy reaches zero at 1.30 T. Between these two fields every single magnon costs energy, yet a bound pair lies below the polarised state. In this model a stability check based on single magnons would therefore miss the instability.

## What each route assumes

**Shared premises.** Both routes use $S=\tfrac12$, an infinite uniform chain, conserved $S^z$, $J>0$ and $\Delta>0$. Neither requires the polarised state to be the ground state: it has to be an eigenstate, which the bond rule ensures.

**Derivation 1** assumes:

- Two down spins cannot share a site. This enters as the absence of $r=0$.
- The couplings have finite range, so that a uniform recurrence holds beyond the first separations.
- The bound state is normalisable, which selects the decaying root.

**Derivation 2** assumes:

- The sites can be ordered along a line, as the Jordan–Wigner string requires. Double occupation is then excluded by the antisymmetry of $f$.
- The energy lies outside the continuum, so that the division in step 3 is allowed.
- The interaction acts at one separation within the set considered. This leaves the single unknown $f(1)$ and one scalar condition.

With $J_2$ present and $c\ne0$, odd and even separations mix. The first route then has two special equations, at $r=1$ and $r=2$, and the second has two unknowns, $f(1)$ and $f(2)$. The closed formula with $J_2$ derived here holds at $Ka=\pi$.